# Larkin Length of a Thin-Film Domain Wall with Random Bonds: a program that tests the result

```python
"""
Larkin length of a domain wall (elastic line) in a thin film with random bonds.

Result under test:
    L_c = (3 eps^2 xi^2 / C)^(1/3), proportional to (disorder variance)^(-1/3)
eps : line tension = wall energy per area times film thickness
R   : correlator of the pinning energy per length, R0 = R(0), C = |R''(0)|
xi  : pinning range, xi^2 = R0 / C
L_b : simple energy balance length (eps^2 xi^4 / R0)^(1/3) = L_c / 3^(1/3)
The wall has exchange A, effective anisotropy K and width Delta = sqrt(A/K).
Disorder: square columnar grains of side a with rms anisotropy deviation dK.
Simulations use Delta = 1, eps = 1 and unit spacing of rows along the wall.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize
from scipy.special import k0, k1


# ---------- wall energy and first-order pinning, by direct minimisation ----------
def minimal_wall_energy(well_depth):
    """Energy of a discretised wall for A = K = 1 with a local anisotropy well."""
    h = 0.1
    y = np.arange(-120, 121) * h
    anisotropy = 1.0 - well_depth * np.exp(-y**2)
    start = 2.0 * np.arctan(np.exp(y))
    start[0], start[-1] = 0.0, np.pi

    def energy_and_gradient(inner):
        theta = start.copy()
        theta[1:-1] = inner
        step = np.diff(theta)
        energy = np.sum(step**2) / h + h * np.sum(anisotropy * np.sin(theta)**2)
        gradient = 2.0 * (step[:-1] - step[1:]) / h
        gradient += h * anisotropy[1:-1] * np.sin(2.0 * theta[1:-1])
        return energy, gradient

    found = minimize(energy_and_gradient, start[1:-1], jac=True, method="L-BFGS-B",
                     options={"maxiter": 5000, "maxfun": 10000,
                              "ftol": 1e-15, "gtol": 1e-9})
    return found.fun


wall_energy = minimal_wall_energy(0.0)
well_depth = 0.02
energy_shift = minimal_wall_energy(well_depth) - wall_energy
y_fine = np.linspace(-12.0, 12.0, 4801)
first_order_shift = -well_depth * np.sum(
    np.exp(-y_fine**2) / np.cosh(y_fine)**2) * (y_fine[1] - y_fine[0])
# finite grid spacing 0.1 leaves an error of order spacing squared
assert abs(wall_energy / 4.0 - 1.0) < 2e-3
# second order in the well depth is neglected
assert abs(energy_shift / first_order_shift - 1.0) < 0.03


# ---------- pinning correlators of a grain pattern, from cell sums across the wall ----------
# (along the wall the disorder is taken as uncorrelated, with the grain side as weight)
def grain_correlators(grain):
    """R0/(t^2 dK^2 Delta^3) and C/(t^2 dK^2 Delta); grain side in units of Delta."""
    cells = int(np.ceil(18.0 / grain))
    offsets = (np.arange(100) + 0.5) / 100 * grain
    edges = np.arange(-cells, cells + 1) * grain + offsets[:, None]
    energy_weights = np.diff(np.tanh(edges), axis=1)
    force_weights = np.diff(1.0 / np.cosh(edges)**2, axis=1)
    return (grain * np.mean(np.sum(energy_weights**2, axis=1)),
            grain * np.mean(np.sum(force_weights**2, axis=1)))


small_grain = 0.05
small_r0, small_c = grain_correlators(small_grain)
assert abs(small_r0 / small_grain**2 / (4.0 / 3.0) - 1.0) < 0.005
assert abs(small_c / small_grain**2 / (16.0 / 15.0) - 1.0) < 0.005


# ---------- global ground states of a line in explicit random landscapes ----------
DU = 0.2
U = np.arange(-40, 41) * DU
CENTRE = 40
NOISE_STEP = 0.4
NOISE_Y = np.arange(-36, 37) * NOISE_STEP
KERNEL = 1.0 / np.cosh(NOISE_Y[:, None] - U[None, :])**2
REACH = 8


def parabola_minimum(left, middle, right):
    """Offset (in grid steps) and value at the vertex through three points."""
    curvature = np.maximum(left - 2.0 * middle + right, 1e-14)
    offset = np.clip((left - right) / (2.0 * curvature), -0.5, 0.5)
    value = middle + 0.5 * offset * (right - left) + 0.5 * offset**2 * curvature
    return offset, value


def add_elastic_row(value):
    """Minimise over the previous displacement, refined between grid points."""
    padded = np.pad(value, ((0, 0), (REACH + 1, REACH + 1)), mode="edge")
    size = value.shape[1]
    best = np.full(value.shape, np.inf)
    best_shift = np.zeros(value.shape, dtype=int)
    for shift in range(-REACH, REACH + 1):
        first = REACH + 1 + shift
        cost = padded[:, first:first + size] + 0.5 * (shift * DU)**2
        better = cost < best
        best = np.where(better, cost, best)
        best_shift[better] = shift
    column = np.arange(size)[None, :] + REACH + 1 + best_shift
    left = np.take_along_axis(padded, column - 1, axis=1)
    left = left + 0.5 * ((best_shift - 1) * DU)**2
    right = np.take_along_axis(padded, column + 1, axis=1)
    right = right + 0.5 * ((best_shift + 1) * DU)**2
    return parabola_minimum(left, best, right)[1]


def ground_states(strength, samples, rng, xi, shortest_run):
    """Rms end displacement, energy gain and multi-valley fraction against length."""
    lengths, rms, gain, several = [], [], [], []
    flat_energy = np.zeros(samples)
    rows = np.arange(samples)
    value = None
    for n in range(1, 301):
        noise = rng.standard_normal((samples, len(NOISE_Y)))
        potential = np.sqrt(strength * NOISE_STEP) * (noise @ KERNEL)
        flat_energy += potential[:, CENTRE]
        elastic = 0.5 * U**2 if n == 1 else add_elastic_row(value)
        value = elastic + potential
        j = np.clip(np.argmin(value, axis=1), 1, len(U) - 2)
        offset, lowest = parabola_minimum(value[rows, j - 1], value[rows, j],
                                          value[rows, j + 1])
        valley = (value[:, 1:-1] < value[:, :-2]) & (value[:, 1:-1] < value[:, 2:])
        valley = valley & (np.abs(U[1:-1]) <= 6.0)
        lengths.append(n + 0.5)      # each row stands for a unit piece of wall
        rms.append(np.sqrt(np.mean((U[j] + offset * DU)**2)))
        gain.append(np.mean(flat_energy - lowest))
        several.append(np.mean(np.sum(valley, axis=1) > 1))
        if rms[-1] > xi and lengths[-1] > shortest_run:
            break
    return tuple(np.array(item) for item in (lengths, rms, gain, several))


rng = np.random.default_rng(12345)
xi_model = np.sqrt(small_r0 / small_c)
strengths = np.array([2.0e-3, 2.5e-4, 3.125e-5])
crossings, linear_lengths = [], []
for strength in strengths:
    force_strength = strength * small_c / small_grain**2
    linear_length = (3.0 * xi_model**2 / force_strength)**(1.0 / 3.0)
    lengths, rms, gain, several = ground_states(
        strength, 1500, rng, xi_model, 2.0 * linear_length)
    assert rms[-1] > xi_model
    k = int(np.argmax(rms > xi_model))
    crossing = np.exp(np.interp(np.log(xi_model), np.log(rms[k - 1:k + 1]),
                                np.log(lengths[k - 1:k + 1])))
    crossings.append(crossing)
    linear_lengths.append(linear_length)
exponent = np.polyfit(np.log(strengths), np.log(crossings), 1)[0]
# sampling error of the lengths is a few per cent over a 64-fold variance range
assert abs(exponent + 1.0 / 3.0) < 0.04

# The last run has the weakest disorder; its short lines are in linear response.
short = 7
short_length = lengths[short]
displacement_ratio = rms[short]**2 / (force_strength * short_length**3 / 3.0)
gain_ratio = gain[short] / (force_strength * short_length**2 / 4.0)
# sampling error near 4 per cent plus higher orders in the disorder
assert abs(displacement_ratio - 1.0) < 0.17
assert abs(gain_ratio - 1.0) < 0.17

valley_fractions = [several[int(np.argmin(np.abs(lengths - factor * linear_length)))]
                    for factor in (0.5, 1.0, 2.0)]
assert valley_fractions[0] < valley_fractions[1] < valley_fractions[2]
assert valley_fractions[0] < 0.25 and valley_fractions[2] > 0.5

# ---------- worked example in SI units ----------
A = 15e-12
K = 0.4e6
Ms = 0.6e6
thickness = 3e-9
grain_side = 4e-9
dK = 0.08e6
temperature = 300.0
kT = constants.k * temperature
Delta = np.sqrt(A / K)
K_uniaxial = K + 0.5 * constants.mu_0 * Ms**2
sigma = 4.0 * np.sqrt(A * K)
tension = sigma * thickness


def example_lengths(deviation, side):
    r0_scaled, c_scaled = grain_correlators(side / Delta)
    r0 = r0_scaled * thickness**2 * deviation**2 * Delta**3
    c = c_scaled * thickness**2 * deviation**2 * Delta
    pinning_range = np.sqrt(r0 / c)
    balance = (tension**2 * pinning_range**4 / r0)**(1.0 / 3.0)
    larkin = (3.0 * tension**2 * pinning_range**2 / c)**(1.0 / 3.0)
    return r0, c, pinning_range, balance, larkin


R0, C, xi, L_b, L_c = example_lengths(dK, grain_side)


def small_grain_formula(deviation, side):
    return (225.0 * A**2 * Delta / (4.0 * deviation**2 * side**2))**(1.0 / 3.0)


L_white = small_grain_formula(dK, grain_side)
tiny_side = small_grain * Delta
assert abs(example_lengths(dK, tiny_side)[4]
           / small_grain_formula(dK, tiny_side) - 1.0) < 0.005
assert L_c > 5.0 * max(Delta, grain_side, thickness)
segment_energy = 0.75 * tension * xi**2 / L_c

# ---------- thermal wandering, checked with the stiffness matrix ----------
pieces = 60
spacing = L_c / pieces
stiffness = 2.0 * np.eye(pieces) - np.eye(pieces, k=1) - np.eye(pieces, k=-1)
stiffness[-1, -1] = 1.0
matrix_variance = kT * spacing / tension * np.linalg.inv(stiffness)[-1, -1]
thermal_variance = kT * L_c / tension
assert abs(matrix_variance / thermal_variance - 1.0) < 1e-9
thermal_rms = np.sqrt(thermal_variance)
equal_temperature = tension * xi**2 / (constants.k * L_c)

# ---------- stray-field change of tension, checked on a curved current line ----------
qc = Delta / L_c
bessel_factor = 2.0 * (k0(qc) - (1.0 - qc * k1(qc)) / qc**2)
amplitude = 0.01
s = np.linspace(0.0, 80.0 * np.pi, 50001)
integral = 0.0
phases = 2.0 * np.pi * np.arange(16) / 16
for x in phases:
    du = amplitude * (np.cos(x + s) - np.cos(x))
    slopes = amplitude**2 * np.sin(x) * np.sin(x + s)
    integrand = ((1.0 + slopes) / np.sqrt(s**2 + du**2 + qc**2)
                 - 1.0 / np.sqrt(s**2 + qc**2))
    integral += (np.sum(integrand) - 0.5 * (integrand[0] + integrand[-1])) * s[1]
integral /= len(phases)
direct_factor = 2.0 * integral / (0.5 * amplitude**2)
assert abs(direct_factor / bessel_factor - 1.0) < 0.01
wall_current = 2.0 * Ms * thickness
stray_tension = -constants.mu_0 * wall_current**2 / (4.0 * np.pi) * bessel_factor
stray_length_ratio = (1.0 + stray_tension / tension)**(2.0 / 3.0)
relative_fluctuation = np.sqrt(R0 / Delta) / tension

# ---------- printed numbers ----------
nm = 1e9
print(f"Exchange stiffness A: {A*1e12:.1f} pJ/m")
print(f"Effective anisotropy K: {K/1e6:.2f} MJ/m3")
print(f"Uniaxial anisotropy K_u: {K_uniaxial/1e6:.3f} MJ/m3")
print(f"Saturation magnetisation Ms: {Ms/1e6:.2f} MA/m")
print(f"Film thickness t: {thickness*nm:.1f} nm")
print(f"Grain side a: {grain_side*nm:.1f} nm")
print(f"Rms anisotropy deviation dK: {dK/1e6:.3f} MJ/m3")
print(f"Temperature: {temperature:.0f} K")
print(f"Wall width parameter Delta: {Delta*nm:.3f} nm")
print(f"Wall energy sigma: {sigma*1e3:.3f} mJ/m2")
print(f"Line tension eps: {tension*1e12:.2f} pJ/m")
print(f"Energy correlator R(0): {R0:.3e} J2/m")
print(f"Force correlator |R''(0)|: {C:.3e} J2/m3")
print(f"Pinning range xi: {xi*nm:.3f} nm")
print(f"Balance length L_b: {L_b*nm:.1f} nm")
print(f"Larkin length L_c: {L_c*nm:.1f} nm")
print(f"L_c from small-grain formula: {L_white*nm:.1f} nm")
print(f"Linear-response energy gain at L_c: {segment_energy/constants.e:.4f} eV")
print(f"Thermal energy kT: {kT/constants.e:.4f} eV")
for deviation in (0.02e6, 0.04e6, 0.16e6):
    length = example_lengths(deviation, grain_side)[4]
    print(f"L_c for dK = {deviation/1e6:.2f} MJ/m3: {length*nm:.1f} nm")
print(f"Thermal rms end wandering over L_c: {thermal_rms*nm:.2f} nm")
print(f"Thermal rms wandering / xi: {thermal_rms/xi:.3f} (no unit)")
print(f"Temperature where wandering equals xi: {equal_temperature:.0f} K")
print(f"Stray-field tension change at q=1/L_c, assumed cutoff Delta: {100*stray_tension/tension:.1f} %")
print(f"Resulting change of L_c: {100*(stray_length_ratio-1):.1f} %")
print(f"White-noise estimate of rms wall-energy fluctuation over Delta: {100*relative_fluctuation:.1f} %")
print(f"Test wall energy / sqrt(AK): {wall_energy:.4f} (no unit)")
print(f"Test pinning shift, minimised/first order: "
      f"{energy_shift/first_order_shift:.4f} (no unit)")
print(f"Test stray factor, direct: {direct_factor:.4f} (no unit)")
print(f"Test stray factor, Bessel form: {bessel_factor:.4f} (no unit)")
for strength, crossing, linear_length in zip(strengths, crossings, linear_lengths):
    print(f"Model noise {strength:.3e}: ground-state length {crossing:.2f}, "
          f"linear L_c {linear_length:.2f} (row spacings)")
print(f"Fitted exponent of ground-state length: {exponent:.4f} (no unit)")
print(f"Short-line test length: {short_length:.1f} row spacings")
print(f"Short-line <u^2>, simulated/formula: {displacement_ratio:.3f} (no unit)")
print(f"Short-line energy gain, simulated/formula: {gain_ratio:.3f} (no unit)")
for factor, fraction in zip((0.5, 1.0, 2.0), valley_fractions):
    print(f"Lines with several valleys for |u| up to six Delta at {factor:.1f} L_c: {100*fraction:.1f} %")
print("all tests passed")
```

Running it gives:

```
Exchange stiffness A: 15.0 pJ/m
Effective anisotropy K: 0.40 MJ/m3
Uniaxial anisotropy K_u: 0.626 MJ/m3
Saturation magnetisation Ms: 0.60 MA/m
Film thickness t: 3.0 nm
Grain side a: 4.0 nm
Rms anisotropy deviation dK: 0.080 MJ/m3
Temperature: 300 K
Wall width parameter Delta: 6.124 nm
Wall energy sigma: 9.798 mJ/m2
Line tension eps: 29.39 pJ/m
Energy correlator R(0): 7.319e-33 J2/m
Force correlator |R''(0)|: 1.454e-16 J2/m3
Pinning range xi: 7.094 nm
Balance length L_b: 66.9 nm
Larkin length L_c: 96.4 nm
L_c from small-grain formula: 91.1 nm
Linear-response energy gain at L_c: 0.0718 eV
Thermal energy kT: 0.0259 eV
L_c for dK = 0.02 MJ/m3: 243.0 nm
L_c for dK = 0.04 MJ/m3: 153.1 nm
L_c for dK = 0.16 MJ/m3: 60.8 nm
Thermal rms end wandering over L_c: 3.69 nm
Thermal rms wandering / xi: 0.520 (no unit)
Temperature where wandering equals xi: 1111 K
Stray-field tension change at q=1/L_c, assumed cutoff Delta: -10.5 %
Resulting change of L_c: -7.1 %
White-noise estimate of rms wall-energy fluctuation over Delta: 3.7 %
Test wall energy / sqrt(AK): 3.9994 (no unit)
Test pinning shift, minimised/first order: 1.0006 (no unit)
Test stray factor, direct: 2.3783 (no unit)
Test stray factor, Bessel form: 2.3784 (no unit)
Model noise 2.000e-03: ground-state length 15.95, linear L_c 12.07 (row spacings)
Model noise 2.500e-04: ground-state length 30.99, linear L_c 24.15 (row spacings)
Model noise 3.125e-05: ground-state length 60.90, linear L_c 48.29 (row spacings)
Fitted exponent of ground-state length: -0.3221 (no unit)
Short-line test length: 8.5 row spacings
Short-line <u^2>, simulated/formula: 0.967 (no unit)
Short-line energy gain, simulated/formula: 0.985 (no unit)
Lines with several valleys for |u| up to six Delta at 0.5 L_c: 1.1 %
Lines with several valleys for |u| up to six Delta at 1.0 L_c: 28.6 %
Lines with several valleys for |u| up to six Delta at 2.0 L_c: 85.7 %
all tests passed
```
